# The late reference in on-the-fly bias temperature measurements: a numerical check

```python
"""On-the-fly bias temperature instability: effect of a late reference.

Result under test: if the true threshold shift is V(t) = A*t**n and the
first reading, at time t0 after stress begins, is taken as zero, then the
reported shift M(t) has the local exponent
    d ln M / d ln t = n / (1 - (t0/t)**n),   t > t0.
Symbols: U fresh overdrive (V), I drain current (A), n true exponent,
A amplitude (V/s**n), t time since stress began (s).
Shifts and biases are positive magnitudes for a p-channel transistor.
"""
import numpy as np
import mpmath as mp
from scipy.constants import e as q_e, epsilon_0
from scipy.integrate import quad
from scipy.optimize import brentq

# Rough typical values for a thin oxynitride p-channel transistor
gate_bias, threshold, drain_bias = 1.9, 0.4, 0.05      # V
eot_nm, temperature_C = 2.0, 125.0
width_um, length_um, mobility = 10.0, 1.0, 60.0        # mobility cm2/Vs
n_true, shift_ref, time_ref = 1 / 6, 0.050, 1000.0     # -, V, s
leak_density = 1.0                                     # A/cm2
theta = 0.3              # 1/V, mobility fall with overdrive
scatter_area = 1e-13     # cm2, mobility loss per trapped charge density
bond_density = 5e12      # 1/cm2, breakable Si-H bonds
hole_per_decade = 0.001  # V per decade of time, fast hole trapping
hole_tau = 1e-6          # s, onset of hole trapping

U = gate_bias - threshold - drain_bias / 2
cox = 3.9 * epsilon_0 / (eot_nm * 1e-9) * 1e-4         # F/cm2
gain = mobility * cox * width_um / length_um * drain_bias  # A/V
amplitude = shift_ref / time_ref**n_true
leak_drain = 0.5 * leak_density * width_um * length_um * 1e-8  # A
alpha = scatter_area * cox / q_e                       # 1/V


def power_shift(t, n=n_true):
    return amplitude * t**n


def drain_current(v, th=0.0, al=0.0, leak=0.0):
    drive = U - v
    return gain * drive / ((1 + th * drive) * (1 + al * v)) - leak


def reported(t, t0, shift=power_shift, **kw):
    """Shift inferred from the drain current relative to its value at t0."""
    first = drain_current(shift(t0), **kw)
    return U * (first - drain_current(shift(t), **kw)) / first


def slope(t, t0, shift=power_shift, **kw):
    """Local exponent by central difference in ln t."""
    h = 1e-3
    up = reported(t * np.exp(h), t0, shift, **kw)
    down = reported(t * np.exp(-h), t0, shift, **kw)
    return np.log(up / down) / (2 * h)


def derived(t, t0, n=n_true):
    return n / (1 - (t0 / t)**n)


# Main result: simulated readings against the derived exponent
for n in (0.1, 1 / 6, 0.25, 0.5):
    for t0 in (1e-6, 1e-3, 1.0):
        previous = np.inf
        for ratio in (1.5, 10.0, 1e3):
            s = slope(ratio * t0, t0, lambda t: power_shift(t, n))
            assert abs(s / derived(ratio * t0, t0, n) - 1) < 1e-4
            assert n < s < previous
            previous = s

# Late times: the local exponent returns to the true one
assert abs(slope(1e12, 1e-12, lambda t: 1e-6 * t**0.5) - 0.5) < 1e-5

# Constant leakage changes the scale but not the exponent
s_plain = slope(1000.0, 1e-3)
assert abs(slope(1000.0, 1e-3, leak=20 * leak_drain) - s_plain) < 1e-8
assert reported(1000.0, 1e-3, leak=20 * leak_drain) > reported(1000.0, 1e-3)

# Just after t0: 1/x + n/2 + n^2 x/12 with x = ln(t/t0)
mp.mp.dps = 40
n_mp, x_mp = mp.mpf(1) / 6, mp.mpf(1) / 10
s_mp = mp.diff(lambda x: mp.log(mp.exp(n_mp * x) - 1), x_mp)
rest = s_mp - 1 / x_mp - n_mp / 2
assert abs(rest / (n_mp**2 * x_mp / 12) - 1) < 1e-3

# Waiting time until the relative excess has fallen to a chosen value
excess = 0.10


def wait_time(t0):
    return t0 * (1 + 1 / excess)**(1 / n_true)


for t0 in (1e-6, 1e-3, 1.0):
    root = brentq(lambda y: slope(t0 * np.exp(y), t0) / n_true - 1 - excess,
                  0.5, 25.0)
    assert abs(t0 * np.exp(root) / wait_time(t0) - 1) < 1e-3

# Straight-line fit in log-log axes, readings evenly spaced in log time
lo, hi = np.log(10.0), np.log(1000.0)
points = 4000
grid = lo + (np.arange(points) + 0.5) * (hi - lo) / points


def line_fit(t0):
    return np.polyfit(grid - lo, np.log(reported(np.exp(grid), t0)), 1)


fits = {}
for t0 in (1e-6, 1e-3, 1.0):
    fits[t0] = line_fit(t0)
    mean = quad(lambda y: 6 * (y - lo) * (hi - y) / (hi - lo)**3
                * derived(np.exp(y), t0), lo, hi)[0]
    assert abs(fits[t0][0] - mean) < 1e-5
    assert slope(1000.0, t0) < fits[t0][0] < slope(10.0, t0)

# Three readings at t, r t, r^2 t remove the unknown offset
t_first, r = 10.0, 10.0


def three_readings(t0, middle_error=0.0):
    m1, m2, m3 = (reported(t_first * r**k, t0) for k in range(3))
    m2 += middle_error
    n_found = np.log((m3 - m2) / (m2 - m1)) / np.log(r)
    missed = (m2 - m1) / (r**n_found - 1) - m1
    return n_found, missed, (m1, m2, m3)


for t0 in (1e-6, 1e-3, 1.0):
    n_found, missed, _ = three_readings(t0)
    scale = U / (U - power_shift(t0))
    assert abs(n_found - n_true) < 1e-9
    assert abs(missed - scale * power_shift(t0)) < 1e-9

# Neglected effects, each put into the simulated shift or current
v_bonds = q_e * bond_density / cox


def bonds(p):
    return v_bonds * (1 - np.exp(-p / v_bonds))


def displaced(p):
    return p / (1 + p / U)   # solves v = p*(1 - v/U)


def trapping(t):
    return hole_per_decade * np.log10(1 + t / hole_tau)


cases = {
    "overdrive-dependent mobility": slope(1e3, 1e-3, th=theta),
    "mobility loss by new charge": slope(1e3, 1e-3, al=alpha),
    "exhaustion of Si-H bonds":
        slope(1e3, 1e-3, lambda t: bonds(power_shift(t))),
    "displaced inversion holes":
        slope(1e3, 1e-3, lambda t: displaced(power_shift(t))),
    "fast hole trapping":
        slope(1e3, 1e-3, lambda t: power_shift(t) + trapping(t)),
    "all five together":
        slope(1e3, 1e-3, lambda t: displaced(bonds(power_shift(t)))
              + trapping(t), th=theta, al=alpha),
}

print(f"Gate, threshold, drain bias: {gate_bias}, {threshold}, "
      f"{drain_bias} V")
print(f"Oxide thickness {eot_nm} nm, temperature {temperature_C} C")
print(f"Fresh overdrive U: {U:.3f} V")
print(f"Inversion part of oxide field: {U / eot_nm * 10:.2f} MV/cm")
print(f"Oxide capacitance: {cox * 1e6:.3f} uF/cm2")
print(f"Width, length: {width_um}, {length_um} um; "
      f"mobility {mobility} cm2/Vs")
print(f"Fresh drain current: {gain * U * 1e6:.1f} uA")
print(f"True exponent n: {n_true:.4f}")
print(f"True shift at 1000 s: {shift_ref * 1e3:.1f} mV")
print(f"Amplitude (true shift at 1 s): {amplitude * 1e3:.2f} mV")
for t0 in (1e-6, 1e-3, 1.0):
    print(f"-- reference at t0 = {t0:g} s")
    print(f"missed shift {power_shift(t0) * 1e3:.2f} mV, "
          f"scale c {U / (U - power_shift(t0)):.4f}")
    print(f"reported shift at 1000 s: {reported(1e3, t0) * 1e3:.2f} mV")
    print("local exponent at 10, 100, 1000 s: "
          + ", ".join(f"{slope(t, t0):.4f}" for t in (10., 100., 1000.)))
    print(f"time to 10 % excess: {wait_time(t0):.4g} s")
    b, c0 = fits[t0]
    life = np.exp(lo + (np.log(0.1) - c0) / b)
    print(f"fitted exponent 10-1000 s: {b:.4f}; "
          f"time to 100 mV: {life:.3g} s")
print(f"True time to 100 mV: {(0.1 / amplitude)**(1 / n_true):.3g} s")
n3, missed3, readings = three_readings(1.0)
print("Readings at 10, 100, 1000 s, t0 = 1 s: "
      + ", ".join(f"{m * 1e3:.3f}" for m in readings) + " mV")
print(f"Three-reading exponent {n3:.4f}, "
      f"missed shift c V(t0) {missed3 * 1e3:.2f} mV")
print(f"Exponent if middle reading is 0.1 mV high: "
      f"{three_readings(1.0, 1e-4)[0]:.4f}")
print("-- neglected effects, t0 = 1 ms, t = 1000 s")
print(f"theta {theta} 1/V, scattering {scatter_area:g} cm2, "
      f"bonds {bond_density:g} 1/cm2")
print(f"hole trapping {hole_per_decade * 1e3:g} mV/decade "
      f"from {hole_tau:g} s")
print(f"charge density for 50 mV: {cox * shift_ref / q_e:.3g} 1/cm2")
print(f"local exponent, ideal: {s_plain:.4f}")
for label, value in cases.items():
    print(f"{label}: {value:.4f} ({100 * (value / s_plain - 1):+.2f} %)")
print(f"reported shift with theta: "
      f"{reported(1e3, 1e-3, th=theta) * 1e3:.2f} mV")
print(f"reported shift with new-charge scattering: "
      f"{reported(1e3, 1e-3, al=alpha) * 1e3:.2f} mV")
print(f"gate leakage {leak_density} A/cm2, half to drain: "
      f"{100 * leak_drain / (gain * U):.3f} % of drain current")
print("tests ok")
```

Output:

```
Gate, threshold, drain bias: 1.9, 0.4, 0.05 V
Oxide thickness 2.0 nm, temperature 125.0 C
Fresh overdrive U: 1.475 V
Inversion part of oxide field: 7.38 MV/cm
Oxide capacitance: 1.727 uF/cm2
Width, length: 10.0, 1.0 um; mobility 60.0 cm2/Vs
Fresh drain current: 76.4 uA
True exponent n: 0.1667
True shift at 1000 s: 50.0 mV
Amplitude (true shift at 1 s): 15.81 mV
-- reference at t0 = 1e-06 s
missed shift 1.58 mV, scale c 1.0011
reported shift at 1000 s: 48.47 mV
local exponent at 10, 100, 1000 s: 0.1789, 0.1748, 0.1721
time to 10 % excess: 1.772 s
fitted exponent 10-1000 s: 0.1749; time to 100 mV: 6.2e+04 s
-- reference at t0 = 0.001 s
missed shift 5.00 mV, scale c 1.0034
reported shift at 1000 s: 45.15 mV
local exponent at 10, 100, 1000 s: 0.2124, 0.1953, 0.1852
time to 10 % excess: 1772 s
fitted exponent 10-1000 s: 0.1960; time to 100 mV: 5.51e+04 s
-- reference at t0 = 1 s
missed shift 15.81 mV, scale c 1.0108
reported shift at 1000 s: 34.56 mV
local exponent at 10, 100, 1000 s: 0.5229, 0.3110, 0.2437
time to 10 % excess: 1.772e+06 s
fitted exponent 10-1000 s: 0.3232; time to 100 mV: 2.13e+04 s
True time to 100 mV: 6.4e+04 s
Readings at 10, 100, 1000 s, t0 = 1 s: 7.477, 18.451, 34.559 mV
Three-reading exponent 0.1667, missed shift c V(t0) 15.98 mV
Exponent if middle reading is 0.1 mV high: 0.1600
-- neglected effects, t0 = 1 ms, t = 1000 s
theta 0.3 1/V, scattering 1e-13 cm2, bonds 5e+12 1/cm2
hole trapping 1 mV/decade from 1e-06 s
charge density for 50 mV: 5.39e+11 1/cm2
local exponent, ideal: 0.1852
overdrive-dependent mobility: 0.1869 (+0.95 %)
mobility loss by new charge: 0.1767 (-4.60 %)
exhaustion of Si-H bonds: 0.1764 (-4.77 %)
displaced inversion holes: 0.1797 (-2.95 %)
fast hole trapping: 0.1719 (-7.17 %)
all five together: 0.1517 (-18.09 %)
reported shift with theta: 31.63 mV
reported shift with new-charge scattering: 110.95 mV
gate leakage 1.0 A/cm2, half to drain: 0.065 % of drain current
tests ok
```
